**Spontaneous emission and relaxation of a proton spin at 500 MHz**

The program tests the free-space emission rate $A=\mu_0\gamma^2\hbar\omega^3/(6\pi c^3)$ of a spin 1/2, where $\gamma$ is the gyromagnetic ratio and $\omega$ the angular Larmor frequency. It asserts agreement with an explicit sum over box modes and with the Poynting flux of a classical rotating dipole. The mode sum is about 0.2 percent higher than the formula, which matches the broadening used: the energy delta function is replaced by a Gaussian of standard deviation $\sigma=\omega/40$, and the average of the cubed frequency over it is $\omega^3+3\omega\sigma^2=\omega^3(1+3/40^2)$, an excess of 0.19 percent. Further assertions compare the thermal relaxation factor with a two-level rate matrix, and the emission rate into a tuned coil with a damped two-state problem and with circuit current noise. The random-field formula for $1/T_1$ is compared with averaged Bloch equations for telegraph noise at correlation times of 5 ps and 1 ns. The output gives $A=5.79\times10^{-22}\ \mathrm{s^{-1}}$ and a radiative time constant of 534 years for the model coil at 300 K. Model local fields of 0.5 mT rms per transverse axis give $T_1=5.6$ s and 0.30 s at the two correlation times.

## Program and output

```python
"""Spontaneous emission of a nuclear spin 1/2 and its place in relaxation.

Result under test (SI units):
    A = mu0 gamma^2 hbar omega^3 / (6 pi c^3)
A: free-space emission rate from the upper Zeeman level; gamma: gyromagnetic
ratio; omega: angular Larmor frequency. Also tested: radiative relaxation in
thermal radiation, emission into a tuned coil (quality factor Q, volume V),
and relaxation by random local fields (rms b per axis, correlation time tau).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 60
hbar, c, mu0, kB = const.hbar, const.c, const.mu_0, const.k
gamma = const.physical_constants["proton gyromag. ratio"][0]
frequency = 500e6
omega = 2 * np.pi * frequency
temperature = 300.0
B0 = omega / gamma


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Transition moment from spin matrices; index 0 is m=+1/2, the lower level
Ix = np.array([[0, 1], [1, 0]]) / 2
Iy = np.array([[0, -1j], [1j, 0]]) / 2
Iz = np.diag([0.5, -0.5])
levels = np.diag(-gamma * hbar * B0 * Iz)
assert levels[0] < levels[1]
moment = gamma * hbar * np.array([op[0, 1] for op in (Ix, Iy, Iz)])
moment_squared = np.sum(abs(moment) ** 2)
assert close(moment_squared, gamma**2 * hbar**2 / 2, 1e-12)

A = mu0 * gamma**2 * hbar * omega**3 / (6 * np.pi * c**3)

# Golden rule as an explicit sum over the modes of a periodic box.
# The energy delta function is a Gaussian one lattice spacing wide; the
# broadening alone shifts the sum by about 3/shell^2 = 0.19 percent.
shell = 40
axis = np.arange(-shell - 6, shell + 7)
lattice = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
lattice = lattice.reshape(-1, 3)
radius = np.sqrt(np.sum(lattice**2, axis=1))
keep = abs(radius - shell) < 6
lattice, radius = lattice[keep], radius[keep]
direction = lattice / radius[:, None]
box_volume = (2 * np.pi * c * shell / omega) ** 3
mode_omega = omega * radius / shell
width = omega / shell
delta = np.exp(-((mode_omega - omega) / width) ** 2 / 2)
delta /= width * np.sqrt(2 * np.pi)
e1 = np.cross(direction, np.array([0.3, 0.5, 0.81]))
e1 /= np.linalg.norm(e1, axis=1)[:, None]
e2 = np.cross(direction, e1)
polarization_sum = sum(abs(np.cross(direction, e) @ moment) ** 2
                       for e in (e1, e2))
pattern = moment_squared * (1 + direction[:, 2] ** 2) / 2
assert np.allclose(polarization_sum / moment_squared,
                   pattern / moment_squared, atol=1e-12)
field_squared = mu0 * hbar * mode_omega / (2 * box_volume)
A_modes = np.sum(2 * np.pi / hbar**2 * field_squared
                 * polarization_sum * delta)
assert close(A_modes, A, 3e-3)

# Classical dipole 2*moment: Poynting flux through a sphere at r = 2/k
k = omega / c


def vector_potential(points):
    r = np.linalg.norm(points, axis=1)[:, None]
    radial = (1 - 1j * k * r) * np.exp(1j * k * r) / r**3
    return mu0 / (4 * np.pi) * radial * np.cross(2 * moment, points)


cosines, weights = np.polynomial.legendre.leggauss(12)
angles = np.arange(24) * 2 * np.pi / 24
ct, ph = np.meshgrid(cosines, angles, indexing="ij")
st = np.sqrt(1 - ct**2)
normal = np.stack([st * np.cos(ph), st * np.sin(ph), ct], -1).reshape(-1, 3)
solid_angle = np.repeat(weights, 24) * 2 * np.pi / 24
sphere = 2 / k
points = sphere * normal
step = 1e-4 / k
slope = [(vector_potential(points + step * unit)
          - vector_potential(points - step * unit)) / (2 * step)
         for unit in np.eye(3)]
B_field = np.stack([slope[1][:, 2] - slope[2][:, 1],
                    slope[2][:, 0] - slope[0][:, 2],
                    slope[0][:, 1] - slope[1][:, 0]], -1)
E_field = 1j * omega * vector_potential(points)
poynting = np.cross(E_field, B_field.conj()).real / (2 * mu0)
power = sphere**2 * np.sum(solid_angle * np.sum(poynting * normal, axis=1))
assert close(power / (hbar * omega), A, 1e-6)

# Frequency at which the same moment would have a lifetime of one second
frequency_one_second = frequency / A ** (1 / 3)
omega_test = 2 * np.pi * frequency_one_second
assert close(mu0 * omega_test**3 * moment_squared
             / (3 * np.pi * hbar * c**3), 1.0, 1e-10)

# Thermal photons: Boltzmann sum and the two-level rate matrix
x = hbar * omega / (kB * temperature)
quanta = np.arange(600000)
boltzmann = np.exp(-quanta * x)
photons = np.sum(quanta * boltzmann) / np.sum(boltzmann)
rate_matrix = np.array([[-photons, photons + 1], [photons, -photons - 1]])
values, vectors = np.linalg.eig(rate_matrix)
thermal_factor = 1 / np.tanh(x / 2)
assert close(-values.real.min(), thermal_factor, 1e-8)
steady = vectors[:, np.argmax(values.real)].real
steady /= steady.sum()
polarization = np.tanh(x / 2)
assert close(steady[0] - steady[1], polarization, 1e-6)
thermal_rate = A * thermal_factor

# Tuned coil: damped two-state problem and resonant-circuit current noise
Q, coil_volume = 500.0, 1e-6
coil_rate = mu0 * gamma**2 * hbar * Q / (2 * coil_volume)
coil_field = np.sqrt(mu0 * hbar * omega / (2 * coil_volume))
coupling = gamma * coil_field * abs(Ix[0, 1])
damping = omega / Q
amplitude_matrix = mp.matrix([[0, -1j * coupling],
                              [-1j * coupling, -damping / 2]])
roots = mp.eig(amplitude_matrix, left=False, right=False)
slow_rate = min(float(-2 * mp.re(root)) for root in roots)
assert close(slow_rate, coil_rate, 1e-8)
turns, length = 7, 0.02
inductance = mu0 * turns**2 * (coil_volume / length) / length
resistance = omega * inductance / Q
current_noise = 2 * hbar * omega / resistance
field_noise = (mu0 * turns / length) ** 2 * current_noise
assert close(gamma**2 * abs(Ix[0, 1]) ** 2 * field_noise, coil_rate, 1e-10)
warm_coil_rate = coil_rate * thermal_factor


# Random local fields: exactly averaged Bloch equations, telegraph noise
def local_rate(b, tau):
    return 2 * gamma**2 * b**2 * tau / (1 + (omega * tau) ** 2)


def averaged_T1(b, tau):
    """Time integral of the mean longitudinal magnetization, from 1."""
    signs = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
    generator = mp.zeros(12, 12)
    start = mp.zeros(12, 1)
    flip = 1 / (2 * mp.mpf(tau))
    for s, (sx, sy) in enumerate(signs):
        wx, wy, wz = gamma * b * sx, gamma * b * sy, omega
        rotation = [[0, wz, -wy], [-wz, 0, wx], [wy, -wx, 0]]
        for i in range(3):
            for j in range(3):
                generator[3 * s + i, 3 * s + j] += rotation[i][j]
            generator[3 * s + i, 3 * s + i] -= 2 * flip
            for other in ((-sx, sy), (sx, -sy)):
                generator[3 * signs.index(other) + i, 3 * s + i] += flip
        start[3 * s + 2] = mp.mpf(1) / 4
    integral = mp.lu_solve(generator, -start)
    return float(sum(integral[3 * s + 2] for s in range(4)))


b_local, tau_short, tau_long = 0.5e-3, 5e-12, 1e-9
for tau in (tau_short, tau_long):
    assert close(1 / averaged_T1(b_local, tau), local_rate(b_local, tau), 1e-6)
rate_short = local_rate(b_local, tau_short)
rate_long = local_rate(b_local, tau_long)
assert rate_short > 1e6 * warm_coil_rate > 1e6 * thermal_rate

year = const.Julian_year
print(f"Proton gyromagnetic ratio: {gamma:.5e} rad/(s T)")
print(f"Larmor frequency: {frequency / 1e6:.0f} MHz")
print(f"Angular frequency: {omega:.5e} rad/s")
print(f"Static field B0: {B0:.3f} T")
print(f"Wavelength: {c / frequency:.4f} m")
print(f"Transition moment squared: {moment_squared:.4e} J^2/T^2")
print(f"Emission rate A, formula: {A:.3e} 1/s")
print(f"Emission rate, box-mode sum: {A_modes:.3e} 1/s")
print(f"Emission rate, classical flux: {power / (hbar * omega):.3e} 1/s")
print(f"Lifetime 1/A: {1 / A:.3e} s")
print(f"Lifetime 1/A: {1 / A / year:.2e} years")
print(f"Frequency for 1 s lifetime: {frequency_one_second:.2e} Hz")
print(f"Temperature: {temperature:.0f} K")
print(f"hbar omega/(k T): {x:.3e} (no unit)")
print(f"Mean photon number n: {photons:.4e} (no unit)")
print(f"Thermal factor 2n+1: {thermal_factor:.4e} (no unit)")
print(f"Equilibrium polarization: {polarization:.3e} (no unit)")
print(f"Relaxation rate, thermal radiation: {thermal_rate:.3e} 1/s")
print(f"Its time constant: {1 / thermal_rate / year:.2e} years")
print(f"Coil quality factor: {Q:.0f} (no unit)")
print(f"Coil volume: {coil_volume * 1e6:.1f} cm^3")
print(f"Coil vacuum field, rms: {coil_field:.3e} T")
print(f"Coil coupling g: {coupling:.3e} rad/s")
print(f"Coil energy damping kappa: {damping:.3e} 1/s")
print(f"Emission rate into cold coil: {coil_rate:.3e} 1/s")
print(f"Cold-coil rate divided by A: {coil_rate / A:.2e} (no unit)")
print(f"Relaxation rate, coil at 300 K: {warm_coil_rate:.3e} 1/s")
print(f"Its time constant: {1 / warm_coil_rate / year:.0f} years")
print(f"Local field, rms per axis: {b_local * 1e3:.2f} mT")
for name, tau, rate in (("short", tau_short, rate_short),
                        ("long", tau_long, rate_long)):
    print(f"Correlation time, {name}: {tau * 1e12:.0f} ps")
    print(f"  omega tau: {omega * tau:.4f} (no unit)")
    print(f"  gamma b tau: {gamma * b_local * tau:.2e} (no unit)")
    print(f"  Local-field rate 1/T1: {rate:.4f} 1/s")
    print(f"  T1, formula: {1 / rate:.4f} s")
    print(f"  T1, averaged Bloch: {averaged_T1(b_local, tau):.4f} s")
print(f"Short-tau local rate / A: {rate_short / A:.2e} (no unit)")
print(f"Short-tau local / warm coil: {rate_short / warm_coil_rate:.2e} (no unit)")
print("checks complete")
```

Output:

```
Proton gyromagnetic ratio: 2.67522e+08 rad/(s T)
Larmor frequency: 500 MHz
Angular frequency: 3.14159e+09 rad/s
Static field B0: 11.743 T
Wavelength: 0.5996 m
Transition moment squared: 3.9796e-52 J^2/T^2
Emission rate A, formula: 5.790e-22 1/s
Emission rate, box-mode sum: 5.801e-22 1/s
Emission rate, classical flux: 5.790e-22 1/s
Lifetime 1/A: 1.727e+21 s
Lifetime 1/A: 5.47e+13 years
Frequency for 1 s lifetime: 6.00e+15 Hz
Temperature: 300 K
hbar omega/(k T): 7.999e-05 (no unit)
Mean photon number n: 1.2501e+04 (no unit)
Thermal factor 2n+1: 2.5004e+04 (no unit)
Equilibrium polarization: 3.999e-05 (no unit)
Relaxation rate, thermal radiation: 1.448e-17 1/s
Its time constant: 2.19e+09 years
Coil quality factor: 500 (no unit)
Coil volume: 1.0 cm^3
Coil vacuum field, rms: 4.563e-13 T
Coil coupling g: 6.103e-05 rad/s
Coil energy damping kappa: 6.283e+06 1/s
Emission rate into cold coil: 2.371e-15 1/s
Cold-coil rate divided by A: 4.09e+06 (no unit)
Relaxation rate, coil at 300 K: 5.929e-11 1/s
Its time constant: 534 years
Local field, rms per axis: 0.50 mT
Correlation time, short: 5 ps
  omega tau: 0.0157 (no unit)
  gamma b tau: 6.69e-07 (no unit)
  Local-field rate 1/T1: 0.1789 1/s
  T1, formula: 5.5905 s
  T1, averaged Bloch: 5.5905 s
Correlation time, long: 1000 ps
  omega tau: 3.1416 (no unit)
  gamma b tau: 1.34e-04 (no unit)
  Local-field rate 1/T1: 3.2921 1/s
  T1, formula: 0.3038 s
  T1, averaged Bloch: 0.3038 s
Short-tau local rate / A: 3.09e+20 (no unit)
Short-tau local / warm coil: 3.02e+09 (no unit)
checks complete
```
